# Diamagnetic shift of a 1s exciton at 10 tesla

## Problem

An electron and a hole in a bulk semiconductor are bound into a 1s exciton with Bohr radius $a=2.8$ nm and reduced mass $\mu=0.167\,m_0$, where $m_0$ is the free-electron mass. A uniform magnetic field $B=10$ T is applied. By how much does the term quadratic in $B$ shift the exciton energy in first-order perturbation theory, and how good is first order at this field?

The masses $m_e$ and $m_h$ are isotropic, the bands are parabolic, and the attraction $V(r)$ is a Coulomb potential screened by one dielectric constant. The radius is defined by the envelope

$$
\psi_0(r)=\frac{e^{-r/a}}{\sqrt{\pi a^3}} .
$$

The electron has charge $-e$ with $e>0$, the field points along $z$, and spin is left aside until the end.

## First estimate by scaling

In the gauge $\mathbf A(\mathbf r)=\tfrac12\mathbf B\times\mathbf r$, the vector potential at distance $a$ from the axis has size $Ba/2$. The field therefore changes the momentum of each carrier by about $eBa/2$. The corresponding kinetic energy is

$$
\Delta E_{\rm est}=\frac{(eBa/2)^2}{2m_e}+\frac{(eBa/2)^2}{2m_h}=\frac{e^2a^2B^2}{8\mu},
\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.
$$

With $eaB=1.602\times10^{-19}\cdot2.8\times10^{-9}\cdot10=4.486\times10^{-27}$ and $\mu=1.521\times10^{-31}$ kg in SI units,

$$
\Delta E_{\rm est}=\frac{(4.486\times10^{-27})^2}{8\cdot1.521\times10^{-31}}\ \text{J}=1.65\times10^{-23}\ \text{J}\approx0.10\ \text{meV}.
$$

The estimate gives the dependence on $a$, $B$ and $\mu$. Its prefactor is uncertain, because the distance from the axis was simply set to $a$.

## Solution

### Reduction to relative motion

The two-particle Hamiltonian is

$$
H=\frac{[\mathbf p_e+e\mathbf A(\mathbf r_e)]^2}{2m_e}+\frac{[\mathbf p_h-e\mathbf A(\mathbf r_h)]^2}{2m_h}+V(r).
$$

Let $\mathbf r=\mathbf r_e-\mathbf r_h$, let $\mathbf R$ be the centre of mass, and let $M=m_e+m_h$. Then

$$
\mathbf r_e=\mathbf R+\frac{m_h}{M}\mathbf r,\quad
\mathbf r_h=\mathbf R-\frac{m_e}{M}\mathbf r,\quad
\mathbf p_e=\mathbf p+\frac{m_e}{M}\mathbf P,\quad
\mathbf p_h=-\mathbf p+\frac{m_h}{M}\mathbf P .
$$

The field couples $\mathbf R$ to $\mathbf r$. A phase factor removes this coupling:

$$
\Psi=\exp\!\left\{\frac{i}{\hbar}[\mathbf K+e\mathbf A(\mathbf r)]\cdot\mathbf R\right\}f(\mathbf r).
$$

The constant vector $\mathbf K$ is the pseudomomentum of the pair. When an operator is moved through the phase, it gains the gradient of the exponent. For $\mathbf P$ this gives $\mathbf P\to\mathbf K+e\mathbf A(\mathbf r)$. For $\mathbf p$, we use $\mathbf A(\mathbf r)\cdot\mathbf R=\tfrac12\mathbf r\cdot(\mathbf R\times\mathbf B)$, whose gradient in $\mathbf r$ is $\tfrac12\mathbf R\times\mathbf B=-\mathbf A(\mathbf R)$. Hence $\mathbf p\to\mathbf p-e\mathbf A(\mathbf R)$.

Since $\mathbf A$ is linear in its argument, the electron's kinetic momentum becomes

$$
\mathbf p-e\mathbf A(\mathbf R)+\frac{m_e}{M}[\mathbf K+e\mathbf A(\mathbf r)]+e\mathbf A(\mathbf R)+\frac{m_h}{M}e\mathbf A(\mathbf r)
=\mathbf p+e\mathbf A(\mathbf r)+\frac{m_e}{M}\mathbf K .
$$

For the hole,

$$
-\mathbf p+e\mathbf A(\mathbf R)+\frac{m_h}{M}[\mathbf K+e\mathbf A(\mathbf r)]-e\mathbf A(\mathbf R)+\frac{m_e}{M}e\mathbf A(\mathbf r)
=-\mathbf p+e\mathbf A(\mathbf r)+\frac{m_h}{M}\mathbf K .
$$

The centre of mass has dropped out. Now square both momenta and divide by twice the masses:

- The $K^2$ terms add to $K^2/2M$.
- In the terms linear in $\mathbf K$, the parts with $\mathbf p$ cancel. What remains is $2e\,\mathbf K\cdot\mathbf A(\mathbf r)/M=(e/M)\,\mathbf r\cdot(\mathbf K\times\mathbf B)$.
- Because $\nabla\cdot\mathbf A=0$, the operators $\mathbf p$ and $\mathbf A$ may be interchanged in their scalar product, and $\mathbf A\cdot\mathbf p=\tfrac12BL_z$.
- Finally, $A^2=\tfrac14B^2\rho^2$ with $\rho^2=x^2+y^2$.

The result is

$$
H_K=\frac{K^2}{2M}+\frac eM\,\mathbf r\cdot(\mathbf K\times\mathbf B)+\frac{p^2}{2\mu}+\frac{eB}{2}\left(\frac1{m_e}-\frac1{m_h}\right)L_z+\frac{e^2B^2}{8\mu}\rho^2+V(r).
$$

Set $\mathbf K=0$. The Hamiltonian is then symmetric under rotation about $z$, so $L_z$ is conserved. The state that grows out of 1s keeps $L_z=0$, and the linear orbital term does not contribute. The quadratic term remains. It is positive, so the shift is upward.

### First-order shift

For the 1s envelope,

$$
\langle r^2\rangle=\frac{4}{a^3}\int_0^\infty r^4e^{-2r/a}\,dr=\frac4{a^3}\cdot4!\left(\frac a2\right)^5=3a^2 .
$$

Spherical symmetry gives each Cartesian direction one third of this, so $\langle\rho^2\rangle=2a^2=15.68$ nm². Therefore

$$
\boxed{\Delta E=\frac{e^2B^2}{8\mu}\langle\rho^2\rangle=\frac{e^2a^2B^2}{4\mu}}
$$

and numerically

$$
\Delta E=\frac{(4.486\times10^{-27})^2}{4\cdot1.521\times10^{-31}}\ \text{J}=3.307\times10^{-23}\ \text{J}\approx0.21\ \text{meV}.
$$

The definition of the radius matters. If 2.8 nm were the root-mean-square separation, then $\langle\rho^2\rangle=\tfrac23(2.8\ \text{nm})^2$, and the shift would be three times smaller, 0.069 meV.

### The next order

Measure length in $a$ and energy in $\hbar^2/(\mu a^2)=58.20$ meV, which is twice the binding energy. The field then enters through

$$
\gamma=\frac{eBa^2}{\hbar}=\left(\frac{a}{\ell_B}\right)^2=\left(\frac{2.8}{8.11}\right)^2\approx0.119,\qquad \ell_B=\sqrt{\frac{\hbar}{eB}} .
$$

The perturbation is $\gamma^2\rho^2/8$, and the first-order shift is $\gamma^2/4$. Write the first-order change of the envelope as $\gamma^2G\psi_0$. Since $\psi_0\propto e^{-r}$, the first-order equation reduces to

$$
-\tfrac12\nabla^2G+\partial_rG=\frac14-\frac{\rho^2}8=\frac14-\frac{r^2}{12}+\frac{r^2}{12}P_2(\cos\theta),
$$

where $\rho^2=\tfrac23r^2(1-P_2)$ was used. A polynomial solves it:

$$
G=-\frac{r^3}{36}-\frac{r^2}{12}+\left(\frac{r^3}{36}+\frac{r^2}{24}\right)P_2 .
$$

To check this, insert each part. The spherical part gives $\left(\tfrac r6+\tfrac14\right)-\left(\tfrac{r^2}{12}+\tfrac r6\right)=\tfrac14-\tfrac{r^2}{12}$. In the $P_2$ part, the Laplacian of $r^2P_2$ vanishes and that of $r^3P_2$ is $6rP_2$, so the coefficient is $-\tfrac r{12}+\tfrac{r^2}{12}+\tfrac r{12}=\tfrac{r^2}{12}$. A constant added to $G$ would not change the energy.

The second-order energy is $\gamma^4\langle(\rho^2/8-1/4)\,G\rangle$. With $\langle P_2^2\rangle=1/5$ and $\langle r^k\rangle=(k+2)!/2^{k+1}$, the two parts are

$$
-\frac{\langle r^5\rangle}{432}-\frac{\langle r^4\rangle}{144}+\frac{\langle r^3\rangle}{144}+\frac{\langle r^2\rangle}{48}
=\frac{-35-30+10+12}{192}=-\frac{43}{192},
$$

$$
-\frac15\left(\frac{\langle r^5\rangle}{432}+\frac{\langle r^4\rangle}{288}\right)=-\frac15\cdot\frac{35+15}{192}=-\frac{10}{192}.
$$

Together,

$$
\frac{\Delta E}{\hbar^2/(\mu a^2)}=\frac{\gamma^2}4-\frac{53}{192}\gamma^4+\dots
$$

Relative to first order, the correction is $-\tfrac{53}{48}\gamma^2=-1.6\,\%$ at 10 T. It is negative because the field squeezes the envelope, which reduces the diamagnetic energy.

## Comparison

The scaling estimate is half the first-order result. The factor of two is the ratio $\langle\rho^2\rangle/a^2=2$: the mean square distance from the field axis is twice the $a^2$ assumed in the estimate.

First order can itself be compared with a variational diagonalization of the same model, which does not expand in the field.

| $B$ (T) | first order (meV) | diagonalized (meV) |
|---|---|---|
| 5 | 0.0516 | 0.0514 |
| 10 | 0.2064 | 0.2034 |
| 20 | 0.826 | 0.783 |
| 30 | 1.858 | 1.676 |

At 10 T the difference is about 1.5 % of the first-order value, close to the predicted 1.6 %. The $\gamma^4$ term alone reaches 10 % of the first-order shift at 25 T. The full difference is still slightly below 10 % at 30 T, so the higher terms together partly offset the $\gamma^4$ term there.

## Setting the model beside gallium nitride

The parameters lie in the regime of wurtzite GaN, a material of power and radio-frequency transistors. The given $a$ and $\mu$ imply an effective dielectric constant of 8.84 and a binding energy of 29 meV. The material values below are rough, and $\mathbf B$ lies along the crystal's $c$ axis unless stated otherwise.

**Anisotropy.** Take an electron mass of $0.20\,m_0$, so that $\mu$ implies an in-plane hole mass of $1.0\,m_0$. With the in-plane masses and dielectric constant held fixed, a hole mass of $2\,m_0$ along $c$ lowers the diagonalized shift by 3 %. A dielectric constant 10 % larger along $c$ raises it by 6 %. In both comparisons the envelope is free to adjust. The mass effect is small because the assumed masses make the in-plane reduced mass 0.92 of the one along $c$. For a ratio of 0.71, as a hole mass of $0.35\,m_0$ in the plane and $1.76\,m_0$ along $c$ would give, the shift at the same in-plane $a$ and $\mu$ falls by about 12 %.

**Lattice polarization.** If 0.167 $m_0$ came from bare band masses, a weak-coupling estimate of the polaron masses would lower the first-order shift by 8 % at fixed $a$. If the masses already include this dressing, the correction must not be applied again. The estimate uses the masses of free polarons and is rough here, because the electron's polaron radius of about 1.5 nm is not small against $a$.

**Spin and neighbouring levels.** A $g$ factor of 2 gives a Zeeman splitting of 1.16 meV, more than five times the diamagnetic shift. For a symmetric linear splitting, the shift is read from the midpoint of the pair. If the field is tilted from $c$ and couples two exciton levels 6 meV apart with a matrix element of 0.58 meV, half the Zeeman splitting, the lower level moves down by about 0.055 meV. That is roughly a quarter of the diamagnetic shift. This matrix element corresponds to a field perpendicular to $c$. If only the perpendicular component couples the levels, the push falls roughly as $\sin^2\theta$ for a tilt angle $\theta$.

**Motion of the pair.** For $\mathbf K\neq0$ the exciton feels an electric field of size $vB$, where $v$ is the part of $K/M$ perpendicular to $\mathbf B$. The resulting Stark shift is negative. For the momentum of an absorbed photon that travels perpendicular to $\mathbf B$ it is about 0.6 µeV in size and can be ignored. For an exciton whose kinetic energy perpendicular to $\mathbf B$ equals $k_BT$ at 300 K, the weak-field formula gives about $-0.23$ meV, as large as the diamagnetic shift. The result for $\mathbf K=0$ therefore suits excitons created by direct absorption of a photon, but not a state of fixed thermal $\mathbf K$. Because the Stark shift grows as $K^2$, it acts as an increase of the translational mass perpendicular to $\mathbf B$ by about 0.9 %. A population in equilibrium at fixed temperature keeps its mean energy of motion, so to this order its mean energy moves by the $\mathbf K=0$ shift.

**Temperature.** At room temperature the thermal energy of 26 meV is close to the binding energy, so thermal ionization and broadening, which the model leaves out, can matter. With a gap that moves by 0.4 meV per kelvin, a drift of only 0.5 K imitates the whole shift. The value 0.21 meV is therefore meant for a cold crystal. It also assumes few free carriers, because their screening of the attraction is not included. There, for a field along $c$ and the masses assumed above, the anisotropy estimates and the polaron estimate at fixed $a$ each change it by less than 10 %; a lighter in-plane hole mass would exceed this bound. If $a$ were not given but followed from the mass at a fixed dielectric constant, the heavier polaron mass would also shrink the envelope. The first-order shift then scales as $\mu^{-3}$ and falls by about 23 % in all.

The numerical output below lists the values used here.

## Computed values

```
Input: exciton Bohr radius a = 2.8 nm
Input: reduced mass = 0.167 m0
Input: magnetic field = 10 T
Relative error of pair separation = 4.4e-16
<r^2>/a^2 by quadrature = 3.000000
<x^2+y^2>/a^2 by quadrature = 2.000000
<x^2+y^2> = 15.68 nm^2
FIRST-ORDER DIAMAGNETIC SHIFT = 0.2064 meV
Same shift in joule = 3.307e-23 J
Diamagnetic coefficient = 2.064 ueV/T^2
Shift if 2.8 nm were the rms separation = 0.0688 meV
Magnetic length = 8.11 nm
gamma = 0.1191
Exciton energy unit = 58.20 meV
Binding energy = 29.10 meV
Effective dielectric constant = 8.84
Diagonalized gamma^2 coefficient = 0.24997
Diagonalized gamma^4 coefficient = -0.2731
Perturbative gamma^4 coefficient -53/192 = -0.2760
Next-order relative change at 10 T = -1.57 %
B = 5 T: first order 0.0516 meV, diagonalized 0.0514 meV
B = 10 T: first order 0.2064 meV, diagonalized 0.2034 meV
B = 20 T: first order 0.8257 meV, diagonalized 0.7832 meV
B = 30 T: first order 1.8578 meV, diagonalized 1.6761 meV
Field where next order reaches 10 % = 25.3 T
Rough electron mass = 0.20 m0
Hole mass implied by mu = 1.012 m0
Total mass = 1.212 m0
Rough hole mass along c = 2.0 m0
Change from mass anisotropy = -3.3 %
Rough dielectric ratio axis/plane = 1.10
Change from dielectric anisotropy = +5.6 %
Rough eps static, optical = 9.5, 5.3
Rough LO phonon energy = 91 meV
Frohlich alpha electron, hole = 0.46, 1.03
Change from polaron masses, fixed a = -8.3 %
Rough g factor = 2.0
Spin Zeeman splitting = 1.16 meV
Rough A-B level spacing = 6.0 meV
Level-mixing shift, tilted field, size = 0.055 meV
Rough photon energy, index = 3.5 eV, 2.6
Motional Stark coefficient, diagonalized = -2.2505
Motional Stark shift, photon K = -0.59 ueV
Thermal in-plane speed at 300 K = 8.66e+04 m/s
Motional Stark shift, thermal K = -0.227 meV
Thermal energy at 300 K = 25.85 meV
Rough gap slope near 300 K = 0.4 meV/K
Temperature drift equal to the shift = 0.52 K
```
